The hole model of dissociative sticking, solved with one site per cell

The sticking probability S is the fraction of the molecules striking a surface that dissociate and stay there. If dissociation requires crossing a barrier whose height varies from place to place, a molecule of given energy finds some parts of the surface open and others closed. The open parts are the holes of the hole model, and S is their share of the area.

1. Premises

The surface is rigid, periodic and free of adsorbates. Its unit cell has area A, and r is the lateral position within the cell. A molecule of mass m arrives with kinetic energy E at an angle θ from the surface normal. Its normal energy is Eₙ = E cos²θ. The model rests on four premises.

(a) The motion is classical, and the points of impact are spread uniformly over the cell.

(b) Incidence is along straight lines in this sense: r stays fixed while the molecule crosses the barrier region, and motion parallel to the surface takes no part in the crossing.

(c) Along the path coordinate z, the potential V(z) rises from zero in the gas to a single maximum U(r), which is independent of the orientation of the molecule. No energy is exchanged with the lattice or with the molecule's vibration and rotation.

(d) A molecule that passes the maximum dissociates and sticks. Any other returns to the gas.

Energy conservation along the path gives ½m(dz/dt)² = Eₙ − V(z). The molecule therefore passes if Eₙ > U(r) and turns back if Eₙ < U(r). Averaging over the points of impact gives

S(Eₙ) = (area of the cell in which U(r) < Eₙ)/A.   (1)

Let E₀ be the lowest value of U, and call ε = Eₙ − E₀ the excess energy. By (1), S = 0 for ε < 0, so E₀ is the threshold for sticking.

2. The one-site model

The (111) face of a face-centred cubic (fcc) metal is a triangular lattice. Let d be its nearest-neighbour spacing, and give the barrier one lowest point per cell. The points nearer to this site than to any equivalent site form a regular hexagon. Its edges lie at a distance d/2 from the centre, its corners at d/√3, and its area is

A = √3 d²/2.

Measure r from the centre and take the barrier to be a paraboloid throughout the hexagon:

U(r) = E₀ + κr²/2.   (2)

The curvature κ is positive and has units of energy per area. The model has three parameters: d, E₀ and κ.

The condition U < Eₙ holds inside a circle of radius

ρ = √(2ε/κ).

This circle touches the edges of the hexagon when ρ = d/2 and reaches the corners when ρ = d/√3. The corresponding excess energies are

ε₁ = κd²/8 and ε₂ = κd²/6.

They divide the energies above threshold into three ranges.

Separate holes, 0 ≤ ε ≤ ε₁. The whole circle lies inside the cell. Its area is πρ² = 2πε/κ, so (1) gives

S = 2π(Eₙ − E₀)/(κA).   (3)

The radius grows as the square root of the excess energy, and the area therefore grows in proportion to it. No expansion was made, so this linear law is exact for the barrier (2) over the whole range. At its upper end,

S(ε₁) = π/(2√3) = 0.907,

whatever the values of d, E₀ and κ.

Merging holes, ε₁ ≤ ε ≤ ε₂. The circle now extends past each of the six edges. Seen from the centre, the part beyond one edge spans an angle 2β, where

cos β = d/(2ρ) = √(ε₁/ε).

That part is a sector of area ρ²β minus a triangle of area ρ² sin β cos β. Removing six such parts from the circle leaves

S = [2ε/(κA)] (π − 6β + 3 sin 2β).   (4)

At ε = ε₁ the angle β is zero, and (4) joins (3). Differentiating (4), with β depending on ε, gives

dS/dε = [2/(κA)] (π − 6β).   (5)

The slope thus starts from the value it has in the linear range and falls to zero at β = π/6, which is reached at ε = ε₂. There (4) gives S = 1.

Open surface, ε ≥ ε₂. The circle covers the hexagon, and S = 1.

3. Numbers for D₂ on a model (111) surface

Take deuterium gas, D₂, on a model contact metal with the geometry of Ag(111). Assume a spacing d = 0.3 nm, a lowest barrier E₀ = 1.2 eV and a curvature κ = 50 eV/nm². Since all three are assumed, the results belong to the model and are not properties of silver.

The cell area is A = 0.0779 nm². The holes touch at ε₁ = 0.5625 eV, and the surface is fully open at ε₂ = 0.750 eV. The slope of the linear law is

2π/(κA) = 1.61 per eV.

The table lists the model's S, from (3) in the first four rows and from (4) in the last three. The final column continues the straight line (3) for comparison.

ε (eV)   Eₙ (eV)   ρ (nm)   S        Line (3)
0.05     1.25      0.045    0.081    0.081
0.10     1.30      0.063    0.161    0.161
0.20     1.40      0.089    0.322    0.322
0.40     1.60      0.126    0.645    0.645
0.60     1.80      0.155    0.948    0.967
0.70     1.90      0.167    0.995    1.129
0.75     1.95      0.173    1.000    1.209

In the first four rows, each doubling of ε doubles S. The mass does not appear in (1), so H₂ and D₂ facing the same barrier have the same S at equal normal energy.

The angle of incidence enters through Eₙ. A beam with E = 1.6 eV sticks with S = 0.645 at normal incidence and with S = 0.343 at θ = 20°. Sticking stops when cos²θ = E₀/E, which for this beam is at θ = 30.0°.

4. The general statement

Now let U(r) be any continuous periodic barrier that takes its lowest value E₀ at g points per cell. Suppose that U is smooth near these points and that each has the same two positive principal curvatures, κ₁ and κ₂. With x and y measured along the principal axes of one minimum,

U − E₀ = (κ₁x² + κ₂y²)/2 + terms of higher order.

The quadratic part alone gives an elliptical hole with semi-axes √(2ε/κ₁) and √(2ε/κ₂). Its area is 2πε/√(κ₁κ₂).

The higher terms do not change the initial slope. For any small δ > 0, there is a neighbourhood of the minimum in which U − E₀ lies between (1 − δ) and (1 + δ) times the quadratic part. For small enough ε, all open points lie in these neighbourhoods. The area of each hole then lies between the area of the ellipse divided by 1 + δ and the same area divided by 1 − δ. Since δ can be made as small as we like,

S/ε → 2πg/[A√(κ₁κ₂)] as ε → 0 from above.   (6)

With g = 1 and κ₁ = κ₂ = κ, this is the slope in (3). The one-site model turns the general limit into an equality over a finite range because its barrier has no higher terms.

By (6), the onset of S determines two quantities: the threshold E₀ and the combination A√(κ₁κ₂)/g. It does not separate the number of holes from their curvature. Three round minima per cell, each with a curvature of 150 eV/nm², give the same initial line as the single minimum of section 3.

5. Comparison with a smooth barrier

The barrier (2) has creases along the cell edges. A smooth barrier of the same symmetry is built from three shortest reciprocal lattice vectors G₁, G₂ and G₃. They have length G = 4π/(√3 d), make angles of 2π/3 with one another and sum to zero. Take

U(r) = E₀ + B Σⱼ [1 − cos(Gⱼ·r)],   (7)

with B > 0 and j = 1, 2, 3. This barrier has one lowest point per cell, at r = 0.

For any direction of r, the squares of the three phases Gⱼ·r sum to (3/2)G²r², and their fourth powers sum to (9/8)G⁴r⁴. Expanding the cosines gives

(U − E₀)/B = (3/4)G²r² − (3/64)G⁴r⁴ + O(r⁶).

The curvature is κ = 3BG²/2. To match the one-site model we choose B = κd²/(8π²), which is 0.0570 eV.

Write w = ε/B. Solving U = Eₙ for the rim of the hole gives G²r² = (4w/3)[1 + w/12 + O(w²)]. The hole area divided by A is then

S = [2πε/(κA)] [1 + w/12 + O(w²)].   (8)

The leading term is the linear law, as (6) requires. The first relative correction is ε/(12B).

For 0 < ε < 4B the curve follows from a single integral. The phases a = G₁·r and b = G₂·r each run through 2π over a cell, so the cell has area 4π² in the (a, b) plane. With s = (a + b)/2 and t = (a − b)/2, the condition U < Eₙ becomes

2 cos s cos t + cos 2s > 3 − w.

For 0 < w < 4, this confines t to an interval about zero that closes at s = ±s₀, where cos s₀ = [√(9 − 2w) − 1]/2. The hole has four equal quadrants, and da db = 2 ds dt. Hence

S = (2/π²) ∫ arccos[(3 − w − cos 2s)/(2 cos s)] ds,   (9)

with s running from 0 to s₀. The next table compares (9) with the linear law and with the two terms of (8).

ε (eV)   Line (3)   Two terms (8)   Integral (9)
0.01     0.0161     0.0164          0.0164
0.05     0.0806     0.0865          0.0873
0.10     0.1612     0.1848          0.1923
0.20     0.3225     0.4167          0.5268

The linear law falls short of the integral by 1.5% in the first row and by 39% in the last. The sign follows from 1 − cos x ≤ x²/2: the smooth barrier lies below the paraboloid of equal curvature, so its holes are larger. For the barrier (7), "just above threshold" means ε small compared with B.

6. The role of orientation

The first power of ε in (3) comes from counting two coordinates, x and y. To see the effect of a third, relax premise (c) and add a term W cos²χ to the barrier (2). Here χ is the angle between the molecular axis and the surface normal, and W > 0 favours molecules lying flat.

Let the axes be distributed isotropically and stay fixed during the crossing. Then c = |cos χ| is uniform between 0 and 1, and a molecule with a given c sees the one-site model with excess energy ε − Wc². For ε below both W and ε₁, integrating (3) over c from 0 to √(ε/W) gives

S = [2πε/(κA)] × (2/3)√(ε/W).   (10)

The onset now follows the power 3/2. With an assumed W = 2 eV, the sticking probability at ε = 0.10 eV drops from 0.161 to 0.0240. A dependence of the lowest barrier on orientation can thus change the power of the onset.

7. From a beam to a process gas

Return to the barrier (2) and expose the surface to a gas in equilibrium at temperature T. Write τ = kB·T, with kB the Boltzmann constant. The Maxwell distribution, weighted by the normal speed v, gives an incident flux proportional to v exp(−mv²/(2τ)) dv. Since dEₙ = mv dv, the normal energies of the arriving molecules have the distribution exp(−Eₙ/τ) dEₙ/τ.

The fraction that can cross a barrier U is therefore exp(−U/τ), and the thermal sticking probability is

⟨S⟩ = (1/A) ∫ exp(−U(r)/τ) d²r,

taken over the cell. Over a disc of radius ρ, the integral of exp(−κr²/(2τ)) equals (2πτ/κ)[1 − exp(−κρ²/(2τ))]. The hexagon contains the disc of radius d/2 and lies within the disc of radius d/√3. Consequently

⟨S⟩ = C [2πτ/(κA)] exp(−E₀/τ),   (11)

where 1 − exp(−ε₁/τ) < C < 1 − exp(−ε₂/τ).

At T = 700 K, τ = 0.0603 eV, and C differs from 1 by less than 8.9 × 10⁻⁵. Setting C = 1 leaves a prefactor 2πτ/(κA) = 0.0973, which is the open fraction of the cell at an excess energy τ. The result is ⟨S⟩ = 2.23 × 10⁻¹⁰. Because the prefactor is proportional to T, the apparent activation energy with C = 1 is

−d ln⟨S⟩/d(1/τ) = E₀ + τ = 1.26 eV.

For an ideal gas at pressure p, the impingement flux is given by the Hertz–Knudsen formula, Φ = p/√(2πmτ). For D₂ with m = 4.028 amu at p = 1000 Pa, it is Φ = 4.96 × 10²¹ cm⁻² s⁻¹. Each cell of the clean model surface is then struck at a rate ΦA = 3.87 × 10⁶ s⁻¹ and dissociates molecules at a rate ΦA⟨S⟩ = 8.62 × 10⁻⁴ s⁻¹. Each dissociation leaves two atoms, so the initial uptake of deuterium atoms is 2Φ⟨S⟩ = 2.21 × 10¹² cm⁻² s⁻¹.